# Where cubic costs overtake the FFT in silicon supercell calculations

## Problem

Silicon is treated in plane waves with norm-conserving pseudopotentials. The supercells consist of \(L\times L\times L\) diamond cubic cells of eight atoms each, so they hold \(N=8L^3\) atoms. The lattice constant is rounded to \(a=10\) bohr, and the cutoff is \(E_{\rm cut}=10\) hartree. Each atom brings four valence electrons, hence two doubly occupied bands, and four separable projectors (one s, three p). No empty bands are kept. One k point, \(\Gamma\), is used, with complex arithmetic. The projectors are applied in reciprocal space.

One SCF step does the following to all bands:

1. a Chebyshev filter of degree \(m=8\), which applies the Hamiltonian \(H\) eight times;
2. orthogonalization by a Cholesky factorization;
3. one more application of \(H\), then diagonalization in the subspace of the bands and rotation of the bands;
4. accumulation of the new density.

Count the real additions and multiplications spent on FFTs, projectors, orthogonalization and subspace work. At what atom number do the terms cubic in \(N\) overtake the FFT term? What changes if the projectors are applied in real space instead?

## A tempting solution

The number of bands and the number of grid points both grow as \(N\), so the FFTs cost about \(N^2\), apart from a logarithm. A projector belongs to one atom and reaches only a few bohr. Its overlap with one band should therefore cost a fixed amount of work, whatever the size of the supercell. With \(4N\) projectors and \(2N\) bands, the projector work is then quadratic too. Only orthogonalization and subspace work remain as cubic terms. Equating these two to the FFT term, with the counts derived below, gives a crossover at about 533 atoms.

## The fault

The counts of the FFT, orthogonalization and subspace terms used there are sound. The error is the "fixed amount of work" per projector. A function confined in real space is spread out in reciprocal space. There, the overlap of projector \(\beta\) with band \(\psi\) is

\[
\langle\beta|\psi\rangle=\sum_{\mathbf G}\beta^*(\mathbf G)\,\psi(\mathbf G),
\]

and the sum runs over every plane wave in the basis. Their number is proportional to the supercell volume, hence to \(N\). The work is (projectors) × (bands) × (plane waves), which is cubic. The tempting solution used the locality of the projector, but the stated algorithm does not.

## Sizes of the basis and the grid

In atomic units the basis contains the plane waves with \(\tfrac12|\mathbf G|^2\le E_{\rm cut}\), so the largest wave number is \(G=\sqrt{2E_{\rm cut}}=4.4721\) bohr\(^{-1}\). Each plane wave occupies a volume \((2\pi)^3/\Omega\) in reciprocal space, where \(\Omega\) is the supercell volume. For a large cell the number of plane waves is

\[
M=\frac{\Omega}{(2\pi)^3}\,\frac{4\pi G^3}{3}=\frac{\Omega G^3}{6\pi^2}.
\]

With \(\Omega/N=a^3/8=125\) bohr\(^3\), this is \(M=wN\) with \(w=188.80\).

Let \(n_{\max}\) be the largest integer wave index along one axis. The potential connects basis functions whose indices differ by at most \(2n_{\max}\), so its higher components are not needed and are removed. The product of potential and orbital then has indices up to \(3n_{\max}\). On \(n_g\) points, an index is indistinguishable from one shifted by \(n_g\). The highest index appears as \(3n_{\max}-n_g\), which stays outside the basis if

\[
3n_{\max}-n_g<-n_{\max},\qquad\text{that is}\qquad n_g\ge 4n_{\max}+1 .
\]

For a large cell of edge \(La\), \(n_{\max}\approx GLa/2\pi\), so \(n_g\approx 2GLa/\pi\). Cubing gives the number of grid points,

\[
N_r=\Omega\left(\frac{2G}{\pi}\right)^3,\qquad
\frac{N_r}{M}=\frac{8G^3}{\pi^3}\,\frac{6\pi^2}{G^3}=\frac{48}{\pi}=15.279 .
\]

Thus \(N_r=gN\) with \(g=2884.7\). The FFT handles about fifteen times more numbers per band than the basis contains.

## Counting the four terms

A complex addition costs 2 real operations and a complex multiplication 6, so a complex multiply-add costs 8. A real number times a complex one costs 2. Let \(N_b=2N\) be the number of bands, \(N_p=4N\) the number of projectors, and \(n_H=m+1=9\) the number of applications of \(H\) to each band.

**FFT.** A radix-2 transform of length \(n\) has \(\log_2 n\) levels, each with \(n/2\) butterflies. A butterfly forms \(e+to\) and \(e-to\) from two numbers \(e,o\) and a phase \(t\): one multiplication and two additions, or \(6+2+2=10\) operations. The total is \(5n\log_2 n\). In three dimensions there are \(N_r/n_g\) lines along each of three axes, so one transform costs

\[
3\,\frac{N_r}{n_g}\,5n_g\log_2 n_g=5N_r\log_2 n_g^3=5N_r\log_2N_r .
\]

This formula is also used, as a convention, for grid sides containing factors 3 and 5. For the sides met below, a plain mixed-radix transform costs from about 10 % less to 17 % more, depending on whether trivial phases are skipped. Every line of the grid is transformed, including lines that hold only zeros.

Each application of \(H\) needs one transform to the grid and one back, and the density needs one more per band. That makes \(2n_H+1\) transforms. Multiplication by the real potential adds 2 operations per point and application. The density adds 4 per point: two squares, their sum, and its accumulation. Therefore

\[
F=N_bN_r\left[5(2n_H+1)\log_2N_r+2n_H+4\right].
\]

**Projectors.** A sum of \(M\) complex products costs \(8M-2\) operations, because the first product needs no addition. One application of \(H\) forms \(N_pN_b\) overlaps, multiplies each by a real strength, expands the result in the projectors, and adds it to the \(MN_b\) coefficients of \(H\psi\):

\[
N_pN_b(8M-2)+2N_pN_b+MN_b(8N_p-2)+2MN_b=16N_pN_bM .
\]

The small terms cancel, and over the whole step

\[
P=16\,n_HN_pN_bM .
\]

**Orthogonalization.** Let the columns of \(\Psi\) be the filtered bands. The overlap matrix \(S=\Psi^\dagger\Psi\) costs \(8N_b^2M\) to leading order, if its Hermitian symmetry is not exploited. The factorization \(S=\mathcal L\mathcal L^\dagger\), with \(\mathcal L\) lower triangular, subtracts \(j\) products from each of the \(N_b-j\) entries in column \(j\), counted from zero. Since \(\sum_j j(N_b-j)\approx N_b^3/6\), it costs \(\tfrac86N_b^3=\tfrac43N_b^3\).

The new bands \(\Phi\) solve \(\Phi\mathcal L^\dagger=\Psi\). They are orthonormal because

\[
\Phi^\dagger\Phi=\mathcal L^{-1}S\,(\mathcal L^\dagger)^{-1}=1 .
\]

Column \(j\) of \(\Phi\) needs \(j\) earlier columns, so the solution takes about \(MN_b^2/2\) multiply-adds, or \(4N_b^2M\) operations. Altogether

\[
O=12N_b^2M+\tfrac43N_b^3 .
\]

**Subspace work.** The matrix \(\Phi^\dagger(H\Phi)\), again without use of its Hermitian symmetry, and the rotation of \(\Phi\) by its eigenvectors cost \(8N_b^2M\) each. Dense diagonalization costs \(c_dN_b^3\), with a coefficient that depends on the method. Here \(c_d=25\) is a chosen allowance, and its influence is examined below:

\[
R=16N_b^2M+c_dN_b^3 .
\]

The kinetic term and the vector updates of the filter are omitted. At 64 atoms they amount to less than 0.3 % of the FFT term. Setting up the potential, done once per step and not once per band, is also left out.

The numerical check carries out a small complete step with arithmetic that counts its own operations. The formulas for \(F\) and \(P\) reproduce the counts to the last operation. Those for \(O\) and \(R\), without the diagonalization, are within 1 % of the counts; the difference comes from dropped lower powers.

## The crossover

Insert \(N_b=2N\), \(N_p=4N\), \(M=wN\), \(N_r=gN\) and \(n_H=9\). The FFT term becomes

\[
F=2gN^2\left[95\log_2(gN)+22\right],
\]

since \(5(2\cdot9+1)=95\) and \(2\cdot9+4=22\). It is quadratic apart from the logarithm. The cubic terms are

\[
P=16\cdot9\cdot4\cdot2\,w\,N^3=1152\,w\,N^3\approx2.175\times10^5N^3,
\]

\[
O+R=\left[28\cdot4\,w+\left(\tfrac43+25\right)8\right]N^3\approx2.14\times10^4N^3 .
\]

The projector term is about ten times the other two together. Without the small \(N_b^3\) parts the ratio is \(16n_HN_p/(28N_b)=576/56\approx10.3\). Each band meets all projectors in nine applications of \(H\), whereas it is orthogonalized and rotated once.

Write the total cubic cost as \(\kappa N^3\), with \(\kappa\approx2.389\times10^5\). Setting it equal to \(F\), dividing by \(\kappa N^2\), and using \(\log_2(gN)=\log_2g+\ln N/\ln2\) gives

\[
N=A+B\ln N,\qquad
A=\frac{2g(95\log_2g+22)}{\kappa},\qquad
B=\frac{190\,g}{\kappa\ln2}.
\]

The values are \(A=26.906\) and \(B=3.310\). To solve the equation in closed form, rewrite it as \(\ln N=(N-A)/B\) and exponentiate: \(N=e^{N/B}e^{-A/B}\). Multiplication by \(-e^{-N/B}/B\) gives

\[
\left(-\frac NB\right)e^{-N/B}=-\frac{e^{-A/B}}{B}.
\]

The Lambert function \(W\) is defined by \(W(z)e^{W(z)}=z\), so \(-N/B\) is a value of \(W\) at the right-hand side.

There are two real roots. The function \(N-A-B\ln N\) has its minimum at \(N=B\), where it is negative, and it is positive for very small and very large \(N\). The lower root lies near \(e^{-A/B}\approx3\times10^{-4}\) atoms and has no physical meaning. The upper root has \(-N/B<-1\), which selects the branch \(W_{-1}\):

\[
N^*=-B\,W_{-1}\!\left(-\frac{e^{-A/B}}{B}\right)\approx39 .
\]

Substitution confirms it: \(26.906+3.310\ln39\approx39.0\). Below this size the FFT term is larger; above it the cubic terms are.

No cubic supercell has 39 atoms, so the formulas are evaluated for the neighbouring ones with their actual plane waves and grids. For 64 atoms the edge is 20 bohr, and \(GLa/2\pi\approx14.2\) gives \(n_{\max}=14\). At least 57 points per axis are needed, and the next side with only the factors 2, 3 and 5 is 60. There are 12053 plane waves. In units of \(10^9\) operations, the FFTs cost 47.15, the projectors 56.87, orthogonalization 2.37 and subspace work 3.21. Hence

\[
\frac{P+O+R}{F}=\frac{56.87+2.37+3.21}{47.15}\approx1.32 .
\]

For 8 atoms the same ratio is 0.20. The 64-atom cell is therefore the first of this series in which the cubic terms lead.

## Projectors in real space

Suppose instead that each projector is kept on the grid points within \(r_c=4\) bohr of its atom. The number of these points does not depend on \(N\):

\[
n_s=\frac{4\pi r_c^3}{3}\,\frac{N_r}{\Omega}\approx6187 .
\]

At \(\Gamma\) the projectors can be chosen real. Overlap and expansion then cost 4 operations per point each, so

\[
P_{\rm rs}=8\,n_HN_pN_bn_s ,
\]

which is quadratic. The orbital is already on the grid between the two FFTs, so no further transform is needed. Comparing \(8n_s\) with \(16M\) shows that this form needs fewer operations once \(M>n_s/2\), or \(N>6187/(2\cdot188.80)\approx16\) at the smooth grid density. On the finer actual grids of spacing \(1/3\) bohr, \(n_s\approx7200\) and the figure is nearer 19.

Now \(O+R\) alone is cubic. The same equation holds with \(\kappa\approx2.14\times10^4\), so \(A=300.93\) and \(B=37.03\), and the crossover lies at about 533 atoms. The tempting solution found the right number for a different algorithm. If \(P_{\rm rs}\) is added to the FFT term, so that all quadratic work stands on one side, the crossover moves to about 711 atoms.

Actual grids blur these positions. At 512 atoms the smooth formula puts the two sides nearly level, but with the actual plane waves and grid the ratio \((O+R)/F\) is 0.82. The grid has \(120^3=1.728\times10^6\) points, whereas \(gN\approx1.477\times10^6\); this excess of 17 % raises the FFT cost. At 1000 atoms the ratio is 1.73.

The saving has a condition. A function cut off at a finite radius contains wave numbers beyond any cutoff, so real-space projection introduces an error that must be controlled separately. The operation count does not measure it.

## What moves the crossover

**Cutoff.** Both \(M\) and \(N_r\) grow as \(E_{\rm cut}^{3/2}\), so this factor nearly cancels between the two sides and leaves mainly the logarithm. Doubling the cutoff to 20 hartree moves the crossovers from 39 to 43 atoms (reciprocal space) and from 533 to 579 (real space, FFT term alone). The rough lattice constant enters these two crossovers in the same weak way, through the volume. It matters more where \(n_s\) appears, because \(n_s\) does not grow with the volume: the 16-atom break-even scales as the inverse volume per atom.

**Filter degree.** In reciprocal space, \(F\) and the dominant cubic term \(P\) both grow with \(n_H\). Doubling \(m\) to 16 therefore leaves the crossover near 40 atoms. With real-space projectors the cubic terms do not contain \(n_H\), and the crossover rises to about 1027 atoms.

**Diagonalization.** Doubling \(c_d\) to 50 leaves the first crossover at 39 atoms and lowers the second to 528. The uncertain allowance hardly matters because \(N_b\) is only about 1 % of \(M\).

**Algorithm.** The counts hold for the plain scheme stated above, and common savings move the crossovers more than the cutoff or \(c_d\) do. The basis fills a sphere of half the grid's width. Along the first axis only a fraction \(\pi/16\) of the lines, and along the second only half of them, carry nonzero coefficients. Skipping the rest reduces the transform work to \((\pi/16+1/2+1)/3\approx0.57\) and lowers the crossovers to about 21 and 292 atoms. Using the Hermitian symmetry of \(S\) and \(\Phi^\dagger H\Phi\) replaces the factor 28 by 20 and raises the second crossover to about 762. Real wavefunctions at \(\Gamma\) roughly halve the FFT work and quarter the cubic work, which gives about 83 and 1122 atoms.

**Speed.** Operations are not seconds. The cubic work consists largely of matrix products, which may run at a higher rate than FFTs. If all cubic work ran five times faster per operation, equal times would be reached at about 224 and 2986 atoms. Both shifts exceed a factor of five because the logarithm in \(F\) continues to grow. A prediction of run time therefore needs measured rates as well as these counts.

## Values computed for the example and the checks

```
Lattice constant, rough: 10 bohr; cutoff: 10 hartree
Volume per atom: 125 bohr^3
Largest wave number: 4.4721 bohr^-1
Bands, projectors per atom: 2, 4
Filter degree: 8; H applications per band: 9
Diagonalization allowance c_diag: 25
Plane waves per atom, smooth: 188.80
Grid points per atom, smooth: 2884.7; ratio: 15.279
Projector radius: 4 bohr; sphere points: 6187
Small test: 123 plane waves, 20 bands, 5 projectors, grid side 16, degree 4
Small test fft: counted 55214080, formula 55214080 operations
Small test proj: counted 984000, formula 984000 operations
Small test orth: counted 595740, formula 601067 operations
Small test sub: counted 781480, formula 787200 operations
Cholesky cubic coefficient counted: 1.333333
Alias error, 13 and 12 points: 5.8e-15, 3.51
Supercells, terms in 10^9 operations:
N=8: plane waves 1503, grid side 30
  FFT 0.6136, projector 0.1108, orth. 0.004623, subspace 0.006259
  cubic/FFT: reciprocal 0.198, real-space 0.018
N=64: plane waves 12053, grid side 60
  FFT 47.15, projector 56.87, orth. 2.373, subspace 3.212
  cubic/FFT: reciprocal 1.325, real-space 0.118
N=216: plane waves 40651, grid side 90
  FFT 589.6, projector 2185, orth. 91.14, subspace 123.4
  cubic/FFT: reciprocal 4.070, real-space 0.364
N=512: plane waves 96969, grid side 120
  FFT 3522, projector 2.928e+04, orth. 1222, subspace 1654
  cubic/FFT: reciprocal 9.131, real-space 0.816
N=1000: plane waves 189047, grid side 144
  FFT 1.233e+04, projector 2.178e+05, orth. 9085, subspace 1.23e+04
  cubic/FFT: reciprocal 19.390, real-space 1.734
Reciprocal: A=26.906, B=3.310 atoms
Real-space: A=300.93, B=37.03 atoms
Crossover, reciprocal projectors: 39.0 atoms
Crossover, real-space projectors: 533.4 atoms
Same, FFT plus real-space projector cost: 710.9 atoms
Changed crossovers (reciprocal, real-space), in atoms:
  cutoff 20 hartree: 42.8, 578.6
  filter degree 16: 39.8, 1026.6
  c_diag 50: 39.0, 528.1
  cubic work 5 times faster: 224.1, 2986.0
Neglected vector work / FFT at 64 atoms: 0.257 %
```
